# Bent's rule and the bond angles of dimethyltitanium dichloride: a numerical check

```python
"""Result under test: Me2TiCl2 has C-Ti-C < Cl-Ti-Cl, Me2SiCl2 the reverse.
alpha = C-M-C angle, beta = Cl-M-Cl angle, M = Ti or Si.
Swap coordinate t: alpha = 110 deg - t, beta = 110 deg + t.
Swap energy W = E(t=-9 deg) - E(t=+9 deg); W > 0 favours narrow C-M-C.
s = weight of the s orbital in a metal hybrid; l = 1 (p) or 2 (d) partner.
w = repulsion strength of methyl relative to chlorine in a points model.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, fsolve, minimize
from scipy.special import eval_legendre
from pyscf import gto, scf, lib, lo

lib.num_threads(1)
KJ = const.physical_constants["Hartree energy"][0] * const.N_A / 1000
STEP = 9.0
CENTRE = 110.0
CORE = 17  # M 1s2s2p, two Cl 1s2s2p, two C 1s
BONDS = {"Ti": (2.05, 2.20), "Si": (1.85, 2.05)}  # M-C, M-Cl in angstrom
CH_BOND, MCH_ANGLE = 1.10, 110.0


def axes(alpha, beta):
    """Unit vectors to C, C, Cl, Cl; angles in radians."""
    sa, ca = np.sin(alpha / 2), np.cos(alpha / 2)
    sb, cb = np.sin(beta / 2), np.cos(beta / 2)
    return np.array([[sa, 0, ca], [-sa, 0, ca], [0, sb, -cb], [0, -sb, -cb]])


# ---------- hybrids: overlaps by quadrature over the sphere ----------
nodes, node_weights = np.polynomial.legendre.leggauss(8)
phis = 2 * np.pi * np.arange(16) / 16
cos_grid, phi_grid = np.meshgrid(nodes, phis, indexing="ij")
sin_grid = np.sqrt(1 - cos_grid**2)
sphere = np.array([sin_grid * np.cos(phi_grid), sin_grid * np.sin(phi_grid),
                   cos_grid]).reshape(3, -1)
sphere_w = np.repeat(node_weights, 16) * 2 * np.pi / 16


def hybrid(axis, s, l):
    directed = np.sqrt((2 * l + 1) / (4 * np.pi)) * eval_legendre(l, axis @ sphere)
    return np.sqrt(s / (4 * np.pi)) + np.sqrt(1 - s) * directed


def hybrid_angles(s_methyl, l):
    """Solve orthogonality of all four hybrids for s_chlorine, alpha, beta."""
    def overlaps(unknown):
        s_cl, alpha, beta = unknown
        n = axes(alpha, beta)
        c1, c2 = hybrid(n[0], s_methyl, l), hybrid(n[1], s_methyl, l)
        x1, x2 = hybrid(n[2], s_cl, l), hybrid(n[3], s_cl, l)
        return [np.sum(sphere_w * f * g) for f, g in ((c1, c2), (x1, x2), (c1, x1))]
    root = fsolve(overlaps, [0.5 - s_methyl, 1.91, 1.91], xtol=1e-12)
    assert np.max(np.abs(overlaps(root))) < 1e-9
    return root


slope_formula = 4 * np.sqrt(2) / 3
slopes, examples = {}, {}
for l, sign in ((1, 1), (2, -1)):
    high, low = hybrid_angles(0.255, l), hybrid_angles(0.245, l)
    slopes[l] = (high[1] - low[1]) / 0.01
    assert abs(slopes[l] - sign * slope_formula) < 0.01 * slope_formula
    assert abs((high[0] - low[0]) / 0.01 + 1) < 0.01
    examples[l] = hybrid_angles(0.27, l)
s_test = 0.27
assert abs(np.cos(examples[1][1]) + s_test / (1 - s_test)) < 1e-8
assert abs(np.cos(examples[2][1])**2 - (1 - 3 * s_test) / (3 * (1 - s_test))) < 1e-8


# ---------- repulsion of four points on a sphere ----------
def repulsion_angles(w):
    strength = np.array([w, w, 1.0, 1.0])

    def energy(angles):
        n = axes(*angles)
        return sum(strength[i] * strength[j] / np.linalg.norm(n[i] - n[j])
                   for i in range(4) for j in range(i))
    return minimize(energy, [1.91, 1.91], method="BFGS", options={"gtol": 1e-7}).x


repulsion_slope = (repulsion_angles(1.02)[0] - repulsion_angles(0.98)[0]) / 0.04
repulsion_formula = 8 / (21 * np.sin(np.arccos(-1 / 3)))
assert abs(repulsion_slope - repulsion_formula) < 0.01 * repulsion_formula


def strength_needed(gap_degrees):
    def mismatch(w):
        alpha, beta = repulsion_angles(w)
        return np.degrees(alpha - beta) - gap_degrees
    return brentq(mismatch, 0.2, 5.0, xtol=1e-5)


# ---------- molecular energies ----------
def molecule(metal, alpha, beta, lmax, stretch, turn):
    n = axes(np.radians(alpha), np.radians(beta))
    r_c, r_cl = BONDS[metal]
    atoms = [(metal, (0.0, 0.0, 0.0))]
    atoms += [("C", tuple((r_c + stretch) * v)) for v in n[:2]]
    atoms += [("Cl", tuple((r_cl + stretch) * v)) for v in n[2:]]
    tilt = np.radians(180 - MCH_ANGLE)
    for v in n[:2]:
        side = np.sign(v[0])
        e1 = np.array([side * v[2], 0, -abs(v[0])])
        e2 = np.array([0.0, 1.0, 0.0])
        for azimuth in np.radians(np.array([0, 120, 240]) + turn):
            ring = np.cos(azimuth) * e1 + np.sin(azimuth) * e2
            h = (r_c + stretch) * v + CH_BOND * (np.cos(tilt) * v + np.sin(tilt) * ring)
            atoms.append(("H", tuple(h)))
    metal_basis = [b for b in gto.basis.load("def2-svp", metal) if b[0] <= lmax]
    basis = {metal: metal_basis, "Cl": "def2-svp", "C": "6-31g", "H": "6-31g"}
    return gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)


def mp2_correlation(mf):
    nocc = mf.mol.nelectron // 2
    packed = np.vstack([np.array(block) for block in mf.with_df.loop()])
    fitted = lib.unpack_tril(packed)
    occ, vir = mf.mo_coeff[:, CORE:nocc], mf.mo_coeff[:, nocc:]
    e_occ, e_vir = mf.mo_energy[CORE:nocc], mf.mo_energy[nocc:]
    lov = np.matmul(occ.T, np.matmul(fitted, vir))
    naux, no, nv = lov.shape
    flat = lov.reshape(naux, no * nv)
    total = 0.0
    for i in range(no):
        g = (lov[:, i, :].T @ flat).reshape(nv, no, nv)
        gap = (e_occ[i] + e_occ[None, :, None]
               - e_vir[:, None, None] - e_vir[None, None, :])
        total += np.sum(g * (2 * g - g.transpose(2, 1, 0)) / gap)
    return total


last_density = {}


def energies(metal, alpha, beta, lmax=2, stretch=0.0, turn=0.0):
    """Returns [HF, MP2] energies in kJ/mol and the converged HF object."""
    mol = molecule(metal, alpha, beta, lmax, stretch, turn)
    mf = scf.RHF(mol).density_fit(auxbasis="def2-svp-jkfit")
    mf.conv_tol, mf.max_cycle = 1e-8, 100
    mf.kernel(dm0=last_density.get((metal, lmax)))
    assert mf.converged
    last_density[(metal, lmax)] = np.array(mf.make_rdm1())
    return np.array([mf.e_tot, mf.e_tot + mp2_correlation(mf)]) * KJ, mf


def line_result(e_minus, e_zero, e_plus):
    """Minimum of t in degrees, W in kJ/mol, curvature in kJ/mol/rad^2."""
    second = e_plus + e_minus - 2 * e_zero
    t_min = STEP * (e_minus - e_plus) / (2 * second)
    return t_min, e_minus - e_plus, second / np.radians(STEP)**2


def bond_index(mf, ligand):
    """Bond index split by metal shell and by sigma/pi ligand functions."""
    mol = mf.mol
    to_orth = lo.orth_ao(mol, "meta_lowdin").T @ mf.get_ovlp()
    density = to_orth @ mf.make_rdm1() @ to_orth.T
    assert np.allclose(density @ density, 2 * density, atol=1e-5)
    labels = mol.ao_labels(fmt=None)
    axis = mol.atom_coord(ligand) / np.linalg.norm(mol.atom_coord(ligand))
    sigma, pi = {}, {}
    for shell in "spd":
        rows = [k for k, x in enumerate(labels) if x[0] == 0 and x[2][-1] == shell]
        sigma[shell] = pi[shell] = 0.0
        for k, x in enumerate(labels):
            if x[0] != ligand:
                continue
            if x[2][-1] == "s":
                sigma[shell] += np.sum(density[rows, k]**2)
            elif x[2][-1] == "p" and x[3] == "x":
                block = density[rows, k:k + 3]
                along = np.sum((block @ axis)**2)
                sigma[shell] += along
                pi[shell] += np.sum(block**2) - along
    return sigma, pi


# titanium: six points fix a quadratic surface in both angles
grid = [(0, 0), (-1, 0), (1, 0), (0, -1), (-1, 1), (1, -1)]
surface, fields = {}, {}
for x, y in grid:
    surface[x, y], fields[x, y] = energies("Ti", CENTRE + STEP * x, CENTRE + STEP * y)
design = np.array([[1, x, y, x * x, y * y, x * y] for x, y in grid], float)
ti_angles = []
for level in (0, 1):
    c = np.linalg.solve(design, [surface[p][level] for p in grid])
    hessian = np.array([[2 * c[3], c[5]], [c[5], 2 * c[4]]])
    assert np.all(np.linalg.eigvalsh(hessian) > 0)
    shift = np.linalg.solve(hessian, -c[1:3])
    ti_angles.append(CENTRE + STEP * shift)
    predicted = c[0] + 0.5 * c[1:3] @ shift
fresh, _ = energies("Ti", *ti_angles[1])
fit_error = fresh[1] - predicted
# cubic bending terms, absent from the fit, set this tolerance
assert abs(fit_error) < 1.5
assert ti_angles[1][0] < ti_angles[1][1]

lines = {"Ti": [line_result(surface[1, -1][k], surface[0, 0][k], surface[-1, 1][k])
                for k in (0, 1)]}
for name, metal, lmax in (("Ti without d", "Ti", 1), ("Si", "Si", 2)):
    e = [energies(metal, CENTRE - t, CENTRE + t, lmax)[0] for t in (-STEP, 0, STEP)]
    lines[name] = [line_result(e[0][k], e[1][k], e[2][k]) for k in (0, 1)]
assert lines["Ti"][1][0] > 0 and lines["Ti"][1][1] > 0
assert lines["Si"][1][0] < 0 and lines["Si"][1][1] < 0
for level in (0, 1):
    assert lines["Ti"][level][1] > lines["Ti without d"][level][1]

changed = [energies("Ti", CENTRE - t, CENTRE + t, stretch=0.05, turn=60)[0][1]
           for t in (-STEP, STEP)]
changed_swap = changed[0] - changed[1]
assert changed_swap > 0

temperature = 300.0
rt = const.R * temperature / 1000
spread = np.degrees(np.sqrt(rt / lines["Ti"][1][2]))
w_ti = strength_needed(ti_angles[1][0] - ti_angles[1][1])
w_si = strength_needed(-2 * lines["Si"][1][0])
assert w_ti < 1 < w_si

# ---------- report ----------
print(f"Hybrid slope formula: {np.degrees(slope_formula)/100:.4f} deg per 0.01 of s")
for l, name in ((1, "sp"), (2, "sd")):
    s_cl, a, b = examples[l]
    print(f"{name} slope, numerical: {np.degrees(slopes[l])/100:.4f} deg per 0.01 of s")
    print(f"{name}, s(C)={s_test:.2f}: s(Cl)={s_cl:.4f}, "
          f"alpha={np.degrees(a):.2f} deg, beta={np.degrees(b):.2f} deg")
print(f"Repulsion slope: numerical {np.degrees(repulsion_slope)/100:.4f}, "
      f"formula {np.degrees(repulsion_formula)/100:.4f} deg per 1% strength")
for metal, (rc, rx) in BONDS.items():
    print(f"{metal} input bonds: M-C {rc/10:.3f} nm, M-Cl {rx/10:.3f} nm")
print(f"Methyl input: C-H {CH_BOND/10:.3f} nm, M-C-H {MCH_ANGLE:.1f} deg")
for level, name in enumerate(("HF", "MP2")):
    a, b = ti_angles[level]
    print(f"Ti {name} minimum: C-Ti-C {a:.1f} deg, Cl-Ti-Cl {b:.1f} deg")
print(f"Ti MP2 energy at minimum, fresh minus fit: {fit_error:.3f} kJ/mol")
cc = 2 * BONDS["Ti"][0] / 10 * np.sin(np.radians(ti_angles[1][0] / 2))
xx = 2 * BONDS["Ti"][1] / 10 * np.sin(np.radians(ti_angles[1][1] / 2))
print(f"Ti MP2 separations: C...C {cc:.3f} nm, Cl...Cl {xx:.3f} nm")
for name, results in lines.items():
    for level, method in enumerate(("HF", "MP2")):
        t, swap, _ = results[level]
        print(f"{name}, {method}, on swap line: C-M-C {CENTRE-t:.1f} deg, "
              f"Cl-M-Cl {CENTRE+t:.1f} deg, W {swap:.2f} kJ/mol")
print(f"Methyl/chlorine strength needed: Ti {w_ti:.3f}, Si {w_si:.3f} (no unit)")
for point, side in (((-1, 1), "narrow C-Ti-C"), ((1, -1), "wide C-Ti-C")):
    for atom, ligand in ((1, "C"), (3, "Cl")):
        sig, pi = bond_index(fields[point], atom)
        share = 100 * sig["s"] / sum(sig.values())
        sd_share = 100 * sig["s"] / (sig["s"] + sig["d"])
        print(f"{side}, Ti-{ligand} sigma index: s {sig['s']:.3f}, "
              f"p {sig['p']:.3f}, d {sig['d']:.3f} (no unit)")
        print(f"  s share of sigma {share:.1f}%, s/(s+d) {sd_share:.1f}%, "
              f"pi index with Ti d {pi['d']:.3f}")
print(f"Ti MP2 W, bonds +0.005 nm and methyls eclipsed: {changed_swap:.2f} kJ/mol")
print(f"Thermal energy RT at {temperature:.0f} K: {rt:.2f} kJ/mol")
print(f"Classical thermal spread of t for Ti: {spread:.1f} deg")
print("verified")
```

Printed output:

```
Hybrid slope formula: 1.0804 deg per 0.01 of s
sp slope, numerical: 1.0805 deg per 0.01 of s
sp, s(C)=0.27: s(Cl)=0.2300, alpha=111.71 deg, beta=107.38 deg
sd slope, numerical: -1.0810 deg per 0.01 of s
sd, s(C)=0.27: s(Cl)=0.2300, alpha=107.13 deg, beta=111.49 deg
Repulsion slope: numerical 0.2315, formula 0.2315 deg per 1% strength
Ti input bonds: M-C 0.205 nm, M-Cl 0.220 nm
Si input bonds: M-C 0.185 nm, M-Cl 0.205 nm
Methyl input: C-H 0.110 nm, M-C-H 110.0 deg
Ti HF minimum: C-Ti-C 100.4 deg, Cl-Ti-Cl 119.2 deg
Ti MP2 minimum: C-Ti-C 102.5 deg, Cl-Ti-Cl 119.4 deg
Ti MP2 energy at minimum, fresh minus fit: -0.041 kJ/mol
Ti MP2 separations: C...C 0.320 nm, Cl...Cl 0.380 nm
Ti, HF, on swap line: C-M-C 100.6 deg, Cl-M-Cl 119.4 deg, W 27.95 kJ/mol
Ti, MP2, on swap line: C-M-C 101.5 deg, Cl-M-Cl 118.5 deg, W 21.19 kJ/mol
Ti without d, HF, on swap line: C-M-C 109.8 deg, Cl-M-Cl 110.2 deg, W 1.23 kJ/mol
Ti without d, MP2, on swap line: C-M-C 109.7 deg, Cl-M-Cl 110.3 deg, W 1.53 kJ/mol
Si, HF, on swap line: C-M-C 112.9 deg, Cl-M-Cl 107.1 deg, W -19.39 kJ/mol
Si, MP2, on swap line: C-M-C 112.8 deg, Cl-M-Cl 107.2 deg, W -16.70 kJ/mol
Methyl/chlorine strength needed: Ti 0.694, Si 1.127 (no unit)
narrow C-Ti-C, Ti-C sigma index: s 0.174, p 0.017, d 0.655 (no unit)
  s share of sigma 20.5%, s/(s+d) 20.9%, pi index with Ti d 0.049
narrow C-Ti-C, Ti-Cl sigma index: s 0.182, p 0.009, d 0.342 (no unit)
  s share of sigma 34.2%, s/(s+d) 34.7%, pi index with Ti d 0.291
wide C-Ti-C, Ti-C sigma index: s 0.168, p 0.017, d 0.658 (no unit)
  s share of sigma 19.9%, s/(s+d) 20.3%, pi index with Ti d 0.048
wide C-Ti-C, Ti-Cl sigma index: s 0.180, p 0.009, d 0.377 (no unit)
  s share of sigma 31.8%, s/(s+d) 32.3%, pi index with Ti d 0.299
Ti MP2 W, bonds +0.005 nm and methyls eclipsed: 14.43 kJ/mol
Thermal energy RT at 300 K: 2.49 kJ/mol
Classical thermal spread of t for Ti: 4.2 deg
verified
```
